# Entropy Needed to Stabilise a Hafnia Polymorph at 2000 K

## Problem

A polymorph P of hafnia, HfO$_2$, has an energy 0.16 eV per formula unit above that of the monoclinic phase M. By how much must the entropy of P exceed that of M, per formula unit and in units of Boltzmann's constant $k_B$, if P is to become stable relative to M on heating through 2000 K?

The following conventions make the question definite.

- Every difference is P minus M, per formula unit: $\Delta E=E_P-E_M$, and likewise for the other quantities.
- $\Delta E$ is the difference of static-lattice energies: the atoms rest at their equilibrium positions, and zero-point motion is not included.
- The pressure $p$ is so low that the work term $p\,\Delta V$ can be dropped.
- In the first solution, the energy difference and the entropy difference do not change with temperature. This assumption is examined afterwards.
- Atomic units with $\hbar=1$ are used in the algebra, so a frequency $\omega$ is also an energy. The constant $k_B$ is kept. Numerical energies are in eV.

"Stable" here compares two phases. A third phase might lie below both, and the data given cannot exclude that.

## First estimate by scaling

The data are an energy $\Delta E$ and a temperature $T$. An entropy has the dimension of energy divided by temperature, so the required entropy must have the form

$$\frac{\Delta S}{k_B}=c\,\frac{\Delta E}{k_BT},$$

where $c$ is a pure number if nothing else enters the problem. Here $k_B$ serves only as a unit of entropy and cancels from the relation. If it entered as a separate constant, dimensions alone would allow any function of $\Delta E/(k_BT)$. Dimensional analysis does not supply $c$; the natural guess is that it is of order one.

The thermal energy at 2000 K is roughly $10^{-4}\ \text{eV/K}\times 2000\ \text{K}=0.2$ eV, with $k_B$ rounded to one power of ten. The gap is of the same size. The estimate is therefore an entropy difference of about one $k_B$ per formula unit. The scaling also says that doubling the gap doubles the entropy needed, and doubling the temperature halves it.

## Exact solution for constant differences

### The condition for stability

Suppose a formula unit's worth of material changes from M to P at fixed temperature and pressure. The material needs the heat $\Delta U+p\,\Delta V$, where $U$ is the internal energy. This heat comes from the surroundings, whose entropy changes by $-(\Delta U+p\,\Delta V)/T$. The total entropy change is

$$\Delta S_{\text{total}}=\Delta S-\frac{\Delta U+p\,\Delta V}{T}
=-\frac{\Delta U-T\Delta S+p\,\Delta V}{T}.$$

The change can proceed spontaneously if the total entropy rises, which requires $\Delta U-T\Delta S+p\,\Delta V<0$.

For a pressure of 1 bar and a volume change of one cubic angstrom, $p\,\Delta V$ is $6.2\times10^{-7}$ eV. This is smaller than the gap by a factor of more than $10^5$. What remains is the difference of the Helmholtz free energies $F=U-TS$:

$$\Delta F=\Delta U-T\,\Delta S .$$

P is stable relative to M when $\Delta F<0$, and the two phases coexist when $\Delta F=0$.

### The entropy at the crossing

With constant differences, $\Delta U=\Delta E$ at every temperature considered, so

$$\Delta F(T)=\Delta E-T\,\Delta S .$$

This is a straight line in $T$. Setting it to zero at the crossing temperature $T_c$ and dividing by $k_BT_c$ gives

$$\boxed{\frac{\Delta S}{k_B}=\frac{\Delta E}{k_BT_c}}$$

The unknown factor of the scaling argument is therefore $c=1$. The slope of the line is $-\Delta S$, which is negative because $\Delta E$ and $T_c$ are positive. Hence M is stable below $T_c$ and P above it. If $\Delta S$ were zero or negative, the line would never fall to zero, and heating could not stabilise P under these assumptions.

### Numbers

The thermal energy at the crossing is

$$k_BT_c=8.617\times10^{-5}\ \text{eV/K}\times2000\ \text{K}=0.1723\ \text{eV},$$

and therefore

$$\frac{\Delta S}{k_B}=\frac{0.16}{0.1723}=0.93 .$$

The required excess is **0.93 $k_B$ per formula unit**, or $8.0\times10^{-5}$ eV/K per formula unit.

The words "per formula unit" matter. The monoclinic cell holds four formula units. If 0.16 eV were the difference per such cell, the gap per formula unit would be 0.04 eV, and the entropy needed would be 0.23 $k_B$ per formula unit.

### What this entropy means

By Boltzmann's relation $S=k_B\ln W$, with $W$ the number of accessible microstates, an entropy excess $\Delta S$ per formula unit multiplies $W$ by $e^{\Delta S/k_B}$ for each formula unit. Here the factor is

$$e^{0.928}=2.53 .$$

At the crossing the Boltzmann factor $e^{-\Delta E/(k_BT_c)}=1/2.53$ penalises P for its higher energy by the same amount per formula unit. The larger number of states and the energy penalty balance.

## Can lattice vibrations supply it?

The solution used a static energy difference at 2000 K, although both crystals then hold a large vibrational energy. A harmonic model shows why this is a good approximation at high temperature when the vibrations are harmonic, and how much softer P must then be.

### One harmonic mode

A mode of frequency $\omega$ has levels $\omega(n+\tfrac12)$ with $n=0,1,2,\dots$. Let $x=\omega/(k_BT)$. Its partition function is a geometric series:

$$Z=\sum_{n=0}^{\infty}e^{-x(n+1/2)}=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)} .$$

The last step multiplies numerator and denominator by $e^{x/2}$. The free energy is

$$F=-k_BT\ln Z=k_BT\ln\!\left[2\sinh(x/2)\right].$$

At high temperature $x$ is small. Then $2\sinh(x/2)=x\,(1+x^2/24+\dots)$, and $\ln(1+y)\approx y$ gives

$$F\approx k_BT\left[\ln x+\frac{x^2}{24}\right].$$

For the internal energy, write $\beta=1/(k_BT)$, so that $x=\beta\omega$ and $\ln Z\approx-\ln(\beta\omega)-\beta^2\omega^2/24$. Then

$$U=-\frac{\partial\ln Z}{\partial\beta}\approx\frac1\beta+\frac{\beta\omega^2}{12}
=k_BT\left[1+\frac{x^2}{12}\right].$$

The leading term, $k_BT$, does not depend on the frequency. Both phases have the same number of modes per formula unit, so this term cancels in $\Delta U$, and $\Delta U$ tends to the static difference $\Delta E$. The entropy does keep a dependence on frequency at leading order:

$$\frac{S}{k_B}=\frac{U-F}{k_BT}\approx1-\ln x+\frac{x^2}{24}.$$

A softer mode has a smaller $x$ and hence a larger entropy.

### The softening needed

A formula unit has three atoms and therefore nine modes. In the classical limit, where the $x^2$ terms are dropped, the temperature cancels from the entropy difference:

$$\frac{\Delta S}{k_B}=\sum_{i=1}^{9}\left(-\ln x_{P,i}+\ln x_{M,i}\right)=\sum_{i=1}^{9}\ln\frac{\omega_{M,i}}{\omega_{P,i}} .$$

This justifies a constant $\Delta S$ at high temperature, within the harmonic model and with fixed frequencies.

Suppose first that every mode of P is softer by one common factor, $\omega_{P,i}=s\,\omega_{M,i}$. Each logarithm equals $-\ln s$, so $\Delta S/k_B=-9\ln s$ and

$$s=e^{-\Delta S/(9k_B)}=e^{-0.928/9}=0.902 .$$

A softening of about ten percent suffices. For unequal factors, the quantity fixed at 0.902 is the geometric mean of the nine frequency ratios, not their ordinary average.

The opposite case puts all the entropy into one mode and leaves the other eight unchanged. That mode must then have the frequency ratio $e^{-0.928}=1/2.53\approx0.40$. The same entropy can thus come from a slight softening of the whole spectrum or a drastic softening of one mode.

### The quantum correction

At any crossing $\Delta F=0$, so $\Delta S=\Delta U/T_c$ holds even when the differences vary with temperature. For the uniformly softened model, the energy formula gives

$$\Delta U\approx\Delta E+k_BT_c\sum_i\frac{s^2x_{M,i}^2-x_{M,i}^2}{12}.$$

Dividing by $k_BT_c$ and collecting the factor $1-s^2$,

$$\frac{\Delta S}{k_B}\approx\frac{\Delta E}{k_BT_c}-\frac{1-s^2}{12}\sum_i x_{M,i}^2 .$$

For uniform softening the correction is negative because the stiffer phase M has the larger quantum contribution to its energy, which reduces $\Delta U$. For a general harmonic spectrum it is $\sum_i(x_{P,i}^2-x_{M,i}^2)/12$, and it can be positive if P has softer low modes but stiffer high modes. Its sign and size below belong to the uniform model.

For a numerical case, give M nine mode energies from 0.01 to 0.09 eV in steps of 0.01 eV. These are round model parameters, not the vibrational spectrum of hafnia. The sum of their squares is $285\times10^{-4}=0.0285$ eV$^2$, so

$$\sum_i x_{M,i}^2=\frac{0.0285}{(0.1723)^2}=0.96 .$$

The factor $s$ that places the crossing at 2000 K, found from sums over the oscillator levels, is 0.9027. The correction is then

$$-\frac{1-0.9027^2}{12}\times0.96=-0.0148 .$$

The entropy obtained directly from the level populations $p_n$, as $-\sum p_n\ln p_n$ summed over modes, is 0.914 $k_B$ for P minus M. It lies 0.0147 $k_B$ below the simple result, in agreement with the correction formula. When all mode energies of M are halved and $s$ is found again, the deviation falls by a factor of 3.96. This is close to the factor of four expected from its dependence on $x^2$.

## Comparison of the estimate and the solution

The three levels of treatment give, per formula unit:

| Treatment | $\Delta S/k_B$ |
|---|---:|
| Scaling estimate | about 1 |
| Constant differences | 0.928 |
| Quantum harmonic model | 0.914 |

The scaling estimate has the right dependence on gap and temperature, and its guessed factor of order one turns out to be one. Its remaining error comes from rounding the thermal energy and the ratio. The quantum result is 1.6 percent below the constant-difference result, relative to the latter.

The uncertainty of the gap can matter more than this. A change of 0.01 eV in $\Delta E$ changes the required entropy by 0.058 $k_B$, about four times the quantum correction in the model. Even the second digit of 0.93 is uncertain: a gap anywhere between 0.155 and 0.165 eV gives 0.90 to 0.96. Strongly anharmonic motion, which the model omits, can change the first digit. A classical mode in a purely quartic well holds the mean potential energy $k_BT/4$ instead of $k_BT/2$, so one such mode per formula unit in P lowers $\Delta U/(k_BT_c)$ by 0.25, to 0.68.

The boxed relation can also be read in reverse, as $T_c=\Delta E/\Delta S$. With the same gap, an entropy excess of 1.0 $k_B$ gives a crossing near 1900 K, whereas 0.5 $k_B$ gives one near 3700 K. Hafnia melts at roughly 3000 K, so in the second case the solid would melt before the crossing was reached.

### The value at the crossing and the average on the way

A constant $\Delta S$ cannot persist down to zero temperature in the harmonic model, because each mode then settles into its ground state and its entropy vanishes. In the model above, $\Delta S$ is 0.68 $k_B$ at 300 K and 0.91 $k_B$ at 2000 K.

There is a relation that allows for this change. At negligible pressure $dU=T\,dS$ for each phase, so

$$dF=dU-T\,dS-S\,dT=-S\,dT,
\qquad \frac{d\Delta F}{dT}=-\Delta S .$$

Integrating from zero to the crossing, where $\Delta F(T_c)=0$, gives

$$\int_0^{T_c}\Delta S\,dT=\Delta F(0).$$

At zero temperature the free energy is the energy of the ground state, including the zero-point energy $\omega/2$ of each mode. For the model, whose mode energies in M sum to 0.45 eV,

$$\Delta F(0)=\Delta E-\frac{1-s}{2}\sum_i\omega_{M,i}
=0.16-\frac{0.0973}{2}\times0.45=0.138\ \text{eV}.$$

Dividing by $k_BT_c$ gives the mean entropy difference between zero and 2000 K:

$$\frac{\overline{\Delta S}}{k_B}=\frac{0.138}{0.1723}=0.80 .$$

Numerical integration of the entropy from the level populations gives the same value. The two kinds of gap thus answer different questions. For nearly harmonic phases at high temperature, a static gap divided by $k_BT_c$ approximates the entropy difference at the crossing. A gap that includes zero-point energy, divided by $k_BT_c$, gives the average entropy difference on the way there.

### Where the result fails

The relation $\Delta S=\Delta U/T_c$ at the crossing needs only equilibrium and negligible pressure. Replacing $\Delta U$ by the static gap needs more. Thermal expansion and anharmonic motion can make $\Delta U$ at 2000 K differ from $\Delta E$, as can defects or electronic excitations if they contribute differently in the two phases. The harmonic model omits all of these, and they need not be small. Let the model frequencies scale as $V^{-\gamma}$, and take the product of bulk modulus and volume as 42 eV per formula unit with $\gamma=1.5$ in M. A value of $\gamma$ in P that differs by 0.2 then shifts the entropy at the crossing by about 0.1 $k_B$, several times the quantum correction. Real hafnia shows a larger discrepancy: calorimetry gives about 8 kJ/mol, or 0.09 eV per formula unit, for the monoclinic-to-tetragonal transition near 2000 K, which corresponds to about 0.5 $k_B$. If 0.16 eV is a computed static gap for that pair of phases, the simple estimate is too large by nearly a factor of two.

The formula with $\ln(\omega_M/\omega_P)$ also requires every vibrational frequency to be real and positive. If the static structure of P is a saddle point at which the energy curves downward along some direction, at least one squared frequency is negative, and the harmonic entropy is undefined. The free energy must then be found from the full anharmonic motion.

Finally, at 2000 K the condition derived here makes P equal to M in free energy. Any third phase with a negative $\Delta F$ relative to M at that temperature would be more stable than both. If $\Delta U$ at 2000 K equals the static gap, the entropy of 0.93 $k_B$ is what P needs to overtake M; whether P then appears in the phase diagram depends on its other competitors. The numerical output below gives the values to more digits.

## Values computed for the example and the checks

```
MAIN RESULT
energy gap per formula unit: 0.16 eV
crossing temperature: 2000 K
Boltzmann constant: 8.617333e-05 eV/K
k_B T at crossing: 0.17235 eV
required entropy difference: 0.9284 k_B per formula unit
same, converted: 8.00e-05 eV/K per formula unit
microstate factor exp(dS/k_B): 2.530
change of dS for 0.01 eV change of gap: 0.0580 k_B
dS if gap were per cell of 4 units: 0.2321 k_B per unit
crossing for dS = 0.5 k_B: 3713 K
crossing for dS = 1.0 k_B: 1857 K
p dV for 1 bar and 1 cubic angstrom: 6.24e-07 eV
HARMONIC CHECK MODEL (per formula unit)
mode energies of M: 0.01 0.02 0.03 0.04 0.05 0.06 0.07 0.08 0.09 eV
softening factor s, classical estimate: 0.9020
softening factor s, quantum level sums: 0.9027
energy difference dU at 2000 K: 0.15746 eV
entropy difference at 2000 K: 0.9136 k_B
deviation from simple estimate: -0.01472 k_B
deviation from leading correction formula: -0.01480 k_B
relative deviation: -1.59 percent
deviation ratio when mode energies are halved: 3.962
dF at 1900 K: 0.00787 eV
dF at 2100 K: -0.00788 eV
zero-point energy difference: -0.02189 eV
gap including zero-point energy: 0.13811 eV
integral of dS over k_B T, 0 to 2000 K: 0.13811 eV
mean dS from 0 to 2000 K: 0.8014 k_B
dS at 300 K: 0.6812 k_B
dF at 300 K: 0.12855 eV
```
